**Slowing of first-order precursor decomposition between 80 and 40 °C**

The program evaluates $R=\exp[(E_a/k_B)(1/T_c-1/T_h)]$, where $E_a=1.2$ eV is the Arrhenius activation energy, $k_B$ is Boltzmann's constant, and $T_h=353.15$ K and $T_c=313.15$ K are the hot and cold temperatures. The output gives $R=154.0$. The program asserts that the times to 1 % loss, found by numerical solution of the rate equation, have this ratio, and that classical escape from an anharmonic well reproduces it within 0.2 %. It also asserts that transition-state and tunnelling rate laws (the latter for an imaginary frequency of 1000 cm⁻¹) with a slope of 1.2 eV at 60 °C agree with $R$ within 0.5 % and 1 %. The Eckart transmission formula is compared with numerical scattering at two energies, the mean rate for a hot zone with an eigenvalue of a two-zone exchange model, and the vapour-pressure formula with numerical integration of the Clausius–Clapeyron equation. The output shows that 1 % of the liquid left at 80 °C lowers the factor to 60.9, and that a 0.7 eV wall reaction carrying 10 % of the hot rate lowers it to 89.8.

## Numerical check

```python
# Result under test: a first-order decomposition with k(T) = A exp(-Ea/(kB T))
# and Ea = 1.2 eV slows on cooling from 80 to 40 deg C by the factor
#     R = exp[(Ea/kB) (1/T_cold - 1/T_hot)], about 150.
# Ea: Arrhenius activation energy (eV); A: constant prefactor (1/s);
# kB: Boltzmann constant (eV/K); T_hot, T_cold: absolute temperatures (K).
# The program also sizes effects that the simple law leaves out.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

kB = const.k / const.e
h_eV = const.h / const.e
T_hot = 80.0 + const.zero_Celsius
T_cold = 40.0 + const.zero_Celsius
T_mid = 60.0 + const.zero_Celsius
Ea = 1.2
A = 1.0e9
day = const.day
year = const.year


def slowing(energy, hot=T_hot, cold=T_cold):
    return np.exp(energy / kB * (1 / cold - 1 / hot))


def rate(T):
    return A * np.exp(-Ea / (kB * T))


def local_slope(log_rate, T, step=0.05):
    """Activation energy kB T^2 d(ln k)/dT by central difference."""
    return kB * T**2 * (log_rate(T + step) - log_rate(T - step)) / (2 * step)


R = slowing(Ea)
k_hot, k_cold = rate(T_hot), rate(T_cold)

# Storage times: solve the rate equation until the chosen loss is reached.
loss = 0.01


def time_to_loss_numeric(k):
    def reached(t, n):
        return n[0] - (1 - loss)
    reached.terminal = True
    sol = solve_ivp(lambda t, n: -k * n, (0, 0.1 / k), [1.0],
                    method="DOP853", events=reached, rtol=1e-11,
                    atol=1e-13, max_step=0.002 / k)
    return sol.t_events[0][0]


t_hot = -np.log(1 - loss) / k_hot
t_cold = -np.log(1 - loss) / k_cold
t_hot_num = time_to_loss_numeric(k_hot)
t_cold_num = time_to_loss_numeric(k_cold)
assert abs(t_hot_num / t_hot - 1) < 1e-6
assert abs(t_cold_num / t_cold - 1) < 1e-6
assert abs(t_cold_num / t_hot_num / R - 1) < 1e-6
assert 145 < R < 155


# Classical escape from the anharmonic well V = Ea (1 - x^2)^2:
# thermal flux at the barrier top divided by the well's phase-space weight.
def classical_escape(T):
    weight = quad(lambda x: np.exp(-Ea * (1 - x * x)**2 / (kB * T)),
                  0, 2, points=[0.8, 1.0, 1.2], epsabs=1e-13)[0]
    return np.sqrt(kB * T) * np.exp(-Ea / (kB * T)) / weight


R_well = classical_escape(T_hot) / classical_escape(T_cold)
assert abs(R_well / R - 1) < 2e-3  # anharmonic shift is of order kB*dT/Ea


# Transition-state law, k = (kB T/h) exp(S/kB) exp(-H/(kB T)).
def log_tst(T, H, S_over_kB):
    return np.log(kB * T / h_eV) + S_over_kB - H / (kB * T)


R_enthalpy = np.exp(log_tst(T_hot, Ea, 0) - log_tst(T_cold, Ea, 0))
H_mid = Ea - kB * T_mid
S_mid = np.log(A * h_eV / (np.e * kB * T_mid))
assert abs(local_slope(lambda T: log_tst(T, H_mid, S_mid), T_mid) - Ea) < 1e-6
assert abs(log_tst(T_mid, H_mid, S_mid) - np.log(rate(T_mid))) < 1e-9
R_tst_slope = np.exp(log_tst(T_hot, H_mid, S_mid)
                     - log_tst(T_cold, H_mid, S_mid))
assert abs(R_tst_slope / R - 1) < 0.005
slope_integral = quad(lambda T: (H_mid + kB * T) / (kB * T**2),
                      T_cold, T_hot)[0]
assert abs(np.exp(slope_integral) / R_tst_slope - 1) < 1e-8

# Tunnelling through a symmetric Eckart barrier V0/cosh^2(x/a).
wavenumber = 1000.0                            # imaginary frequency, 1/cm
quantum = h_eV * const.c * 100 * wavenumber    # hbar*omega in eV


def transmission(E, V0):
    s = 2 * np.pi * np.sqrt(E * V0) / quantum
    c = np.pi / 2 * np.sqrt(16 * (V0 / quantum)**2 - 1)
    log_sinh = s + np.log(-np.expm1(-2 * s)) - np.log(2)
    log_cosh = c + np.log1p(np.exp(-2 * c)) - np.log(2)
    return 1 / (1 + np.exp(2 * (log_cosh - log_sinh)))


def transmission_numeric(E, V0):
    """Integrate the wave equation backward from a pure outgoing wave."""
    q = 2 * np.sqrt(E * V0) / quantum
    U = 4 * (V0 / quantum)**2
    end = 10.0
    start = np.exp(1j * q * end)
    sol = solve_ivp(
        lambda x, y: [y[1], (U / np.cosh(x)**2 - q * q) * y[0]],
        (end, -end), np.array([start, 1j * q * start]),
        method="DOP853", rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    return 1 / abs((psi + dpsi / (1j * q)) / 2)**2


for E_test in (0.95 * Ea, 1.02 * Ea):
    assert abs(transmission_numeric(E_test, Ea)
               / transmission(E_test, Ea) - 1) < 1e-4


def tunnel_factor(T, V0):
    E = np.linspace(1e-6, V0 + 1.5, 6001)
    f = transmission(E, V0) * np.exp(-(E - V0) / (kB * T)) / (kB * T)
    return simpson(f, x=E)


kappa_hot = tunnel_factor(T_hot, Ea)
kappa_cold = tunnel_factor(T_cold, Ea)
assert kappa_cold > kappa_hot > 1
R_bare = R_enthalpy * kappa_hot / kappa_cold


def log_tunnel_rate(T, V0):
    return np.log(T * tunnel_factor(T, V0)) - V0 / (kB * T)


V_fit = brentq(lambda V: local_slope(lambda T: log_tunnel_rate(T, V),
                                    T_mid, 0.5) - Ea, 1.0, 1.5)
R_tunnel_slope = np.exp(log_tunnel_rate(T_hot, V_fit)
                        - log_tunnel_rate(T_cold, V_fit))
assert abs(R_tunnel_slope / R - 1) < 0.01

# A small hot zone exchanging liquid with the cold bulk.
hot_fraction = 0.01
exchange = 1e-5                                # vessel volumes per second
a_out = exchange / hot_fraction
b_out = exchange / (1 - hot_fraction)
zones = np.array([[-k_hot - a_out, b_out], [a_out, -k_cold - b_out]])
slow_rate = -np.max(np.linalg.eigvals(zones).real)
mean_rate = hot_fraction * k_hot + (1 - hot_fraction) * k_cold
assert abs(slow_rate / mean_rate - 1) < 1e-4
R_zone = k_hot / mean_rate

# A wall reaction with a lower activation energy in parallel.
E_wall, wall_share = 0.7, 0.10
R_wall = slowing(E_wall)
R_channels = 1 / ((1 - wall_share) / R + wall_share / R_wall)
A_wall = wall_share * k_hot * np.exp(E_wall / (kB * T_hot))
cold_sum = ((1 - wall_share) * k_cold
            + A_wall * np.exp(-E_wall / (kB * T_cold)))
assert abs(k_hot / cold_sum / R_channels - 1) < 1e-10
assert R_channels < R

# Vapour pressure from the Clausius-Clapeyron differential equation.
latent, p_hot = 0.8, 0.1                       # eV per molecule, Torr
p_cold = p_hot / slowing(latent)
vapour = solve_ivp(lambda T, p: latent * p / (kB * T**2),
                   (T_hot, T_cold), [p_hot], rtol=1e-10, atol=1e-14)
assert abs(vapour.y[0, -1] / p_cold - 1) < 1e-6

ten_cold = slowing(Ea, T_cold + 10, T_cold)
ten_hot = slowing(Ea, T_hot, T_hot - 10)
assert ten_cold > ten_hot

print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Hot temperature: {T_hot:.2f} K")
print(f"Cold temperature: {T_cold:.2f} K")
print(f"Activation energy: {Ea:.2f} eV")
print(f"Activation energy, molar: {Ea*const.e*const.N_A/1000:.1f} kJ/mol")
print(f"Ea/kB: {Ea/kB:.1f} K")
print(f"1/T_cold - 1/T_hot: {1/T_cold-1/T_hot:.5e} 1/K")
print(f"Exponent ln R: {np.log(R):.4f} (no unit)")
print(f"Slowing factor R: {R:.1f} (no unit)")
print(f"R from solved rate equation: {t_cold_num/t_hot_num:.1f} (no unit)")
print(f"R from anharmonic classical well: {R_well:.1f} (no unit)")
print(f"Factor from 50 to 40 deg C: {ten_cold:.2f} (no unit)")
print(f"Factor from 80 to 70 deg C: {ten_hot:.2f} (no unit)")
print(f"Prefactor A: {A:.1e} 1/s")
print(f"Activation entropy / kB at 60 deg C: {S_mid:.2f} (no unit)")
print(f"Rate constant at 80 deg C: {k_hot:.3e} 1/s")
print(f"Rate constant at 40 deg C: {k_cold:.3e} 1/s")
print(f"Chosen loss: {100*loss:.1f} %")
print(f"Time to chosen loss at 80 deg C: {t_hot/day:.1f} days")
print(f"Time to chosen loss at 40 deg C: {t_cold/day:.0f} days")
print(f"Same time at 40 deg C: {t_cold/year:.2f} years")
print(f"Loss in one year at 80 deg C: {-100*np.expm1(-k_hot*year):.1f} %")
print(f"Loss in one year at 40 deg C: {-100*np.expm1(-k_cold*year):.3f} %")
print(f"Prefactor ratio T_hot/T_cold: {T_hot/T_cold:.4f} (no unit)")
print(f"R if 1.2 eV is activation enthalpy: {R_enthalpy:.1f} (no unit)")
print(f"R, TST with 1.2 eV slope at 60 C: {R_tst_slope:.1f} (no unit)")
print(f"Imaginary frequency: {wavenumber:.0f} 1/cm")
print(f"Tunnelling factor at 80 deg C: {kappa_hot:.3f} (no unit)")
print(f"Tunnelling factor at 40 deg C: {kappa_cold:.3f} (no unit)")
print(f"R for bare 1.2 eV, TST + tunnelling: {R_bare:.1f} (no unit)")
print(f"Bare barrier giving 1.2 eV slope: {V_fit:.3f} eV")
print(f"R, tunnelling with 1.2 eV slope: {R_tunnel_slope:.1f} (no unit)")
print(f"R for Ea = 1.15 eV: {slowing(1.15):.1f} (no unit)")
print(f"R for Ea = 1.25 eV: {slowing(1.25):.1f} (no unit)")
print(f"R if cold end is 1 K warmer: {slowing(Ea, cold=T_cold+1):.1f} (no unit)")
print(f"Liquid fraction left at 80 deg C: {100*hot_fraction:.1f} %")
print(f"Exchange rate with hot zone: {exchange:.1e} vessel volumes/s")
print(f"R with that hot zone: {R_zone:.1f} (no unit)")
print(f"Wall activation energy: {E_wall:.2f} eV")
print(f"Wall share of rate at 80 deg C: {100*wall_share:.0f} %")
print(f"Slowing factor of wall reaction: {R_wall:.1f} (no unit)")
print(f"R with wall reaction: {R_channels:.1f} (no unit)")
print(f"Latent heat: {latent:.2f} eV per molecule")
print(f"Vapour pressure at 80 deg C: {p_hot:.3f} Torr")
print(f"Vapour pressure at 40 deg C: {p_cold:.5f} Torr")
print(f"Vapour pressure reduction: {p_hot/p_cold:.1f} (no unit)")
print("all tests passed")
```

Running it gives:

```
Boltzmann constant: 8.617333e-05 eV/K
Hot temperature: 353.15 K
Cold temperature: 313.15 K
Activation energy: 1.20 eV
Activation energy, molar: 115.8 kJ/mol
Ea/kB: 13925.4 K
1/T_cold - 1/T_hot: 3.61700e-04 1/K
Exponent ln R: 5.0368 (no unit)
Slowing factor R: 154.0 (no unit)
R from solved rate equation: 154.0 (no unit)
R from anharmonic classical well: 153.9 (no unit)
Factor from 50 to 40 deg C: 3.96 (no unit)
Factor from 80 to 70 deg C: 3.16 (no unit)
Prefactor A: 1.0e+09 1/s
Activation entropy / kB at 60 deg C: -9.85 (no unit)
Rate constant at 80 deg C: 7.497e-09 1/s
Rate constant at 40 deg C: 4.869e-11 1/s
Chosen loss: 1.0 %
Time to chosen loss at 80 deg C: 15.5 days
Time to chosen loss at 40 deg C: 2389 days
Same time at 40 deg C: 6.55 years
Loss in one year at 80 deg C: 21.1 %
Loss in one year at 40 deg C: 0.153 %
Prefactor ratio T_hot/T_cold: 1.1277 (no unit)
R if 1.2 eV is activation enthalpy: 173.6 (no unit)
R, TST with 1.2 eV slope at 60 C: 153.9 (no unit)
Imaginary frequency: 1000 1/cm
Tunnelling factor at 80 deg C: 2.230 (no unit)
Tunnelling factor at 40 deg C: 2.906 (no unit)
R for bare 1.2 eV, TST + tunnelling: 133.3 (no unit)
Bare barrier giving 1.2 eV slope: 1.234 eV
R, tunnelling with 1.2 eV slope: 153.5 (no unit)
R for Ea = 1.15 eV: 124.8 (no unit)
R for Ea = 1.25 eV: 189.9 (no unit)
R if cold end is 1 K warmer: 133.7 (no unit)
Liquid fraction left at 80 deg C: 1.0 %
Exchange rate with hot zone: 1.0e-05 vessel volumes/s
R with that hot zone: 60.9 (no unit)
Wall activation energy: 0.70 eV
Wall share of rate at 80 deg C: 10 %
Slowing factor of wall reaction: 18.9 (no unit)
R with wall reaction: 89.8 (no unit)
Latent heat: 0.80 eV per molecule
Vapour pressure at 80 deg C: 0.100 Torr
Vapour pressure at 40 deg C: 0.00348 Torr
Vapour pressure reduction: 28.7 (no unit)
all tests passed
```
